**Weakest-link area scaling of dielectric lifetime**

For independent, identical parts that follow a Weibull law at the same local stress, the characteristic lifetime obeys η(A) = η₀(A/A₀)^(−1/β). Here η is the time at which a fraction 1 − 1/e has failed, η₀ is its value at area A₀, and β is the Weibull shape. The program asserts the column failure rule by enumerating all defect patterns of a small lattice, and the area exponent by finding roots of the unapproximated column law. It also asserts the mean lifetime by quadrature, the first-failure law by random sampling, and the exponent for tilted paths by lattice simulation. For β = 1.6 the roots give an exponent of −0.624999 against the predicted −0.6250, and the simulation gives −0.626 with a sampling error of about 0.008. Cells shared between paths shift the exponent expected at the simulated lattice sizes to about −0.639, and the sample is too small to resolve this shift. Lognormal parts serve as a counterexample: their exponent drifts from −0.442 to −0.212 as the area grows. In the MgO example, going from one junction to a million lowers η from 100 s to 17.8 ms of stress per junction. The output also sizes thickness spread, uncertainty in β, lead resistance and self-heating, using rough model parameters.

## Numerical check

```python
"""Weakest-link area scaling of dielectric breakdown.

Result under test: for independent, identical Weibull parts at the same local stress,
    eta(A) = eta0 * (A/A0)**(-1/beta),
where eta is the time at which a fraction 1 - 1/e of devices has failed,
beta is the Weibull shape and eta0 is the value of eta at area A0.
Percolation origin: a column of n cells, each defective by time t with
probability p = (t/tau)**alpha, conducts when all n are defective, so that
beta = n*alpha. A device of N columns fails with its first column.
The example is an MgO tunnel barrier with rough, typical parameters.
"""
import itertools
import math
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import norm

rng = np.random.default_rng(12345)
Q_CHAR = 1.0 - math.exp(-1.0)

# Inputs of the example
thickness_nm = 1.1
diameter_nm = 80.0
cell_edge_nm = 0.55
alpha = 0.8
barrier_V = 1.2
ra_ohm_um2 = 10.0
eta0_s = 100.0
junctions = 10**6
gamma_per_V = 25.0
thickness_spread = 0.01
lead_ohm = 20.0
k_W_mK = 50.0
activation_eV = 0.5
ambient_K = 300.0

# Derived quantities
n_cells = round(thickness_nm / cell_edge_nm)
beta = n_cells * alpha
area_um2 = math.pi * (diameter_nm / 2) ** 2 * 1e-6
columns = round(area_um2 * 1e6 / cell_edge_nm**2)
tau_s = eta0_s * columns ** (1 / beta)
field_MV_cm = barrier_V / thickness_nm * 10.0
eta_array_s = eta0_s * junctions ** (-1 / beta)


def column_hazard(t, n_columns):
    """Cumulative hazard of the column model, without the Weibull limit."""
    p = (t / tau_s) ** alpha
    return -n_columns * math.log1p(-p**n_cells)


def exact_quantile(n_columns, q=Q_CHAR):
    target = -math.log1p(-q)
    log_t = brentq(
        lambda y: column_hazard(tau_s * math.exp(y), n_columns) - target,
        -40.0, -1e-9, xtol=1e-13)
    return tau_s * math.exp(log_t)


# Enumerate every defect pattern of three columns of two cells
p_test = 0.3
enumerated = 0.0
for pattern in itertools.product((0, 1), repeat=6):
    if any(pattern[2 * c] and pattern[2 * c + 1] for c in range(3)):
        k = sum(pattern)
        enumerated += p_test**k * (1 - p_test) ** (6 - k)
product_rule = 1 - (1 - p_test**2) ** 3
assert abs(enumerated - product_rule) < 1e-12

# Weibull limit of the column model for one junction
times = np.geomspace(1e-3 * eta0_s, 5 * eta0_s, 400)
F_exact = np.array([-math.expm1(-column_hazard(t, columns)) for t in times])
F_weibull = -np.expm1(-(times / eta0_s) ** beta)
limit_error = np.max(np.abs(F_exact - F_weibull))
assert limit_error < 1.0 / columns

# Area exponent from roots of the unapproximated column law
eta_one = exact_quantile(columns)
eta_many = exact_quantile(columns * junctions)
root_exponent = math.log(eta_many / eta_one) / math.log(junctions)
assert abs(root_exponent + 1 / beta) < 1e-4
assert abs(eta_many / eta_array_s - 1) < 1e-3
small_exponent = math.log(exact_quantile(4) / exact_quantile(2)) / math.log(2)
assert abs(small_exponent + 1 / beta) > 0.05

# Percentile and mean from the unapproximated law
t_one_percent = eta_array_s * (-math.log(0.99)) ** (1 / beta)
assert abs(exact_quantile(columns * junctions, 0.01) / t_one_percent - 1) < 1e-3
mean_formula = eta0_s * math.gamma(1 + 1 / beta)
mean_quadrature = quad(lambda t: math.exp(-column_hazard(t, columns)),
                       0, 15 * eta0_s, limit=200)[0]
assert abs(mean_quadrature / mean_formula - 1) < 1e-3

# First failure among sampled junctions; tolerance is over four standard errors
group = 1000
first_failures = np.array(
    [eta0_s * rng.weibull(beta, group).min() for _ in range(4000)])
eta_sampled = np.quantile(first_failures, Q_CHAR)
eta_group = eta0_s * group ** (-1 / beta)
assert abs(eta_sampled / eta_group - 1) < 0.06


def tilted_path_eta(side, trials, batch=100):
    """Two-layer periodic lattice; a cell touches 9 cells of the other layer."""
    lifetimes = []
    for _ in range(trials // batch):
        top = rng.random((batch, side, side))
        bottom = rng.random((batch, side, side))
        for axis in (1, 2):
            bottom = np.minimum(
                bottom, np.minimum(np.roll(bottom, 1, axis),
                                   np.roll(bottom, -1, axis)))
        first_p = np.maximum(top, bottom).min(axis=(1, 2))
        lifetimes.append(tau_s * first_p ** (1 / alpha))
    return np.quantile(np.concatenate(lifetimes), Q_CHAR)


# Tolerances cover sampling error and the finite-size effect of shared cells
assert n_cells == 2
side_small, side_large = 32, 128
eta_tilt_small = tilted_path_eta(side_small, 3000)
eta_tilt_large = tilted_path_eta(side_large, 3000)
tilt_exponent = (math.log(eta_tilt_large / eta_tilt_small)
                 / math.log((side_large / side_small) ** 2))
assert abs(tilt_exponent + 1 / beta) < 0.05
tilt_prediction = tau_s * (9 * side_large**2) ** (-1 / beta)
assert abs(eta_tilt_large / tilt_prediction - 1) < 0.08


# Lognormal parts (unit log-width) have no fixed area exponent
def lognormal_log_eta(parts):
    return norm.ppf(-math.expm1(-1.0 / parts))


logn_low = (lognormal_log_eta(100) - lognormal_log_eta(10)) / math.log(10)
logn_high = (lognormal_log_eta(1e6) - lognormal_log_eta(1e5)) / math.log(10)
assert logn_high - logn_low > 0.1

# Thickness spread between junctions: average over a normal distribution
sigma_log = gamma_per_V * barrier_V * thickness_spread


def mixed_failure(t):
    def integrand(z):
        eta_z = eta0_s * math.exp(sigma_log * z)
        return norm.pdf(z) * -math.expm1(-(t / eta_z) ** beta)
    return quad(integrand, -9, 9, epsabs=0, epsrel=1e-9, limit=200)[0]


log_eta_mixed = brentq(
    lambda y: -junctions * math.log1p(-mixed_failure(math.exp(y))) - 1,
    math.log(eta_array_s) - 3, math.log(eta_array_s) + 3)
spread_factor = math.exp(log_eta_mixed) / eta_array_s
spread_formula = math.exp(-beta * sigma_log**2 / 2)
assert abs(spread_factor / spread_formula - 1) < 1e-3

# Sensitivity to the Weibull shape
eta_beta_low = eta0_s * junctions ** (-1 / (beta - 0.1))
eta_beta_high = eta0_s * junctions ** (-1 / (beta + 0.1))

# One junction enlarged fourfold: lead resistance at fixed terminal voltage
enlarge = 4
junction_ohm = ra_ohm_um2 / area_um2
terminal_V = barrier_V * (1 + lead_ohm / junction_ohm)
large_barrier_V = terminal_V / (1 + lead_ohm * enlarge / junction_ohm)
lead_factor = math.exp(gamma_per_V * (barrier_V - large_barrier_V))
ideal_factor = enlarge ** (-1 / beta)

# Centre of a heated disc on a half-space is q*r/k: check by point sources
points = 1500
h = 2.0 / points
x = -1 + h * (np.arange(points) + 0.5)
distance = np.hypot(x[:, None], x[None, :])
disc_sum = np.sum(h**2 / (2 * math.pi * distance[distance < 1]))
assert abs(disc_sum - 1) < 0.005

# Self-heating: half of the heat leaves through each electrode; the centre
# temperature is used for the whole junction
heat_W_um2 = barrier_V**2 / ra_ohm_um2
rise_K = heat_W_um2 * 1e12 * (diameter_nm / 2 * 1e-9) / (2 * k_W_mK)
rise_large_K = rise_K * math.sqrt(enlarge)
kB_eV = constants.k / constants.e
heat_factor = math.exp(activation_eV / kB_eV * (
    1 / (ambient_K + rise_large_K) - 1 / (ambient_K + rise_K)))
junction_mW = heat_W_um2 * area_um2 * 1e3
array_W = junction_mW * 1e-3 * junctions

print(f"MgO thickness: {thickness_nm:.2f} nm")
print(f"junction diameter: {diameter_nm:.0f} nm")
print(f"junction area: {area_um2:.6f} um2")
print(f"barrier voltage: {barrier_V:.2f} V")
print(f"field: {field_MV_cm:.1f} MV/cm")
print(f"percolation cell edge: {cell_edge_nm:.2f} nm")
print(f"cells per column n: {n_cells}")
print(f"defect exponent alpha: {alpha:.2f}")
print(f"Weibull shape beta: {beta:.2f}")
print(f"columns per junction: {columns}")
print(f"eta of one junction: {eta0_s:.1f} s")
print(f"defect time tau: {tau_s:.4g} s")
print(f"mean life of one junction: {mean_formula:.2f} s")
print(f"junctions in array: {junctions}")
print(f"array area: {area_um2 * junctions:.1f} um2")
print(f"array/junction lifetime ratio: {eta_array_s / eta0_s:.4e}")
print(f"array eta: {eta_array_s * 1e3:.2f} ms per junction")
print(f"array 1% failure time: {t_one_percent * 1e3:.3f} ms per junction")
print(f"total time, junctions in turn: {eta_array_s * junctions / 3600:.2f} h")
print(f"enumerated failure, 3 columns, p=0.3: {enumerated:.6f}")
print(f"largest error of F in Weibull limit: {limit_error:.2e}")
print(f"predicted area exponent -1/beta: {-1 / beta:.4f}")
print(f"exponent from column-law roots: {root_exponent:.6f}")
print(f"exponent from 2 to 4 columns: {small_exponent:.4f}")
print(f"sampled eta of {group} junctions: {eta_sampled:.4f} s")
print(f"formula eta of {group} junctions: {eta_group:.4f} s")
print(f"tilted-path lattice sides: {side_small} and {side_large} cells")
print(f"tilted-path area exponent: {tilt_exponent:.4f}")
print(f"tilted-path eta, large lattice: {eta_tilt_large:.2f} s")
print(f"tilted-path formula, large lattice: {tilt_prediction:.2f} s")
print(f"lognormal exponent, 10 to 100 parts: {logn_low:.3f}")
print(f"lognormal exponent, 1e5 to 1e6 parts: {logn_high:.3f}")
print(f"voltage acceleration: {gamma_per_V:.1f} per V")
print(f"thickness spread: {thickness_spread * 100:.1f} %")
print(f"spread of ln(eta): {sigma_log:.3f}")
print(f"array lifetime factor from spread (field effect only, fixed beta): {spread_factor:.4f}")
print(f"array eta, beta={beta - 0.1:.1f}: {eta_beta_low * 1e3:.2f} ms")
print(f"array eta, beta={beta + 0.1:.1f}: {eta_beta_high * 1e3:.2f} ms")
print(f"resistance-area product: {ra_ohm_um2:.1f} ohm um2")
print(f"junction resistance: {junction_ohm:.1f} ohm")
print(f"lead resistance: {lead_ohm:.1f} ohm")
print(f"terminal voltage: {terminal_V:.4f} V")
print(f"barrier voltage, fourfold area: {large_barrier_V:.4f} V")
print(f"ideal lifetime factor, fourfold area: {ideal_factor:.4f}")
print(f"extra factor from lead drop: {lead_factor:.3f}")
print(f"electrode heat conductivity: {k_W_mK:.1f} W/(m K)")
print(f"heat per area: {heat_W_um2:.4f} W/um2")
print(f"ambient temperature: {ambient_K:.1f} K")
print(f"temperature rise at centre, one junction: {rise_K:.1f} K")
print(f"temperature rise at centre, fourfold area: {rise_large_K:.1f} K")
print(f"activation energy: {activation_eV:.2f} eV")
print(f"extra factor from heating: {heat_factor:.4f}")
print(f"power of one junction: {junction_mW:.4f} mW")
print(f"power of array if all stressed at once: {array_W:.1f} W")
print("checks complete")
```

Printed output:

```
MgO thickness: 1.10 nm
junction diameter: 80 nm
junction area: 0.005027 um2
barrier voltage: 1.20 V
field: 10.9 MV/cm
percolation cell edge: 0.55 nm
cells per column n: 2
defect exponent alpha: 0.80
Weibull shape beta: 1.60
columns per junction: 16617
eta of one junction: 100.0 s
defect time tau: 4.344e+04 s
mean life of one junction: 89.66 s
junctions in array: 1000000
array area: 5026.5 um2
array/junction lifetime ratio: 1.7783e-04
array eta: 17.78 ms per junction
array 1% failure time: 1.003 ms per junction
total time, junctions in turn: 4.94 h
enumerated failure, 3 columns, p=0.3: 0.246429
largest error of F in Weibull limit: 1.63e-05
predicted area exponent -1/beta: -0.6250
exponent from column-law roots: -0.624999
exponent from 2 to 4 columns: -0.5193
sampled eta of 1000 junctions: 1.3082 s
formula eta of 1000 junctions: 1.3335 s
tilted-path lattice sides: 32 and 128 cells
tilted-path area exponent: -0.6258
tilted-path eta, large lattice: 26.14 s
tilted-path formula, large lattice: 25.55 s
lognormal exponent, 10 to 100 parts: -0.442
lognormal exponent, 1e5 to 1e6 parts: -0.212
voltage acceleration: 25.0 per V
thickness spread: 1.0 %
spread of ln(eta): 0.300
array lifetime factor from spread (field effect only, fixed beta): 0.9305
array eta, beta=1.5: 10.00 ms
array eta, beta=1.7: 29.55 ms
resistance-area product: 10.0 ohm um2
junction resistance: 1989.4 ohm
lead resistance: 20.0 ohm
terminal voltage: 1.2121 V
barrier voltage, fourfold area: 1.1652 V
ideal lifetime factor, fourfold area: 0.4204
extra factor from lead drop: 2.386
electrode heat conductivity: 50.0 W/(m K)
heat per area: 0.1440 W/um2
ambient temperature: 300.0 K
temperature rise at centre, one junction: 57.6 K
temperature rise at centre, fourfold area: 115.2 K
activation energy: 0.50 eV
extra factor from heating: 0.1053
power of one junction: 0.7238 mW
power of array if all stressed at once: 723.8 W
checks complete
```
